# MP2-F12 Intermediates V and X with a Complementary Auxiliary Basis, part 1

(Sections cited here and not found follow in the second part.)

## First half: the projector and the working equations

### The form suggested by symmetry

Divide the one-electron space into three mutually orthogonal parts: the occupied orbitals, the virtual orbitals of the finite orbital basis, and everything outside that basis. Their projectors are $\hat O$, $\hat V$ and $\hat R$, with

$$
\hat O+\hat V+\hat R=1 .
$$

A two-electron function then has nine components, one for each choice of part for electron 1 and for electron 2. An operator built from these projectors alone multiplies each component by a number. If it is also a projector, each number is 0 or 1. If it treats the electrons alike, the components $\hat O_1\hat R_2$ and $\hat R_1\hat O_2$, for example, receive the same number.

The explicitly correlated part of a pair function must satisfy two requirements. Neither electron may be in an occupied orbital, because the function describes a double excitation. The electrons may not both be in virtual orbitals of the basis, because the conventional double excitations already cover that component. Three components remain allowed. A smaller choice such as $\hat R_1\hat R_2$ alone would also meet both requirements; the projector used here is the largest one, which keeps all three:

$$
\hat Q=\hat V_1\hat R_2+\hat R_1\hat V_2+\hat R_1\hat R_2 .
$$

The six removed components are $OO$, $OV$, $VO$, $VV$, $OR$ and $RO$. The first four together make up the square of the orbital basis. With $\hat P=\hat O+\hat V$ this gives

$$
\hat Q=1-\hat P_1\hat P_2-\hat O_1\hat R_2-\hat R_1\hat O_2 . \tag{1}
$$

Every matrix element of $\hat Q$ therefore has the same structure: a term from the unit operator, a finite sum over orbital pairs, and two mixed terms related by exchange of the electrons. The unit operator leaves an ordinary two-electron integral. The space outside the orbital basis appears with one electron at a time, the other being occupied.

### Definitions

The reference is a closed-shell determinant with real orthonormal orbitals. The indices $i,j,k,l,m,n$ denote occupied orbitals, $a,b$ virtual orbitals, and $p,q$ any orbital of the orbital basis. Spin has been separated off, so all quantities refer to spatial orbitals. Hartree atomic units are used. The bracket convention is

$$
\langle pq|K|kl\rangle=\int\!\!\int p(\mathbf r_1)q(\mathbf r_2)K(r_{12})k(\mathbf r_1)l(\mathbf r_2)\,d\mathbf r_1d\mathbf r_2 .
$$

A hat distinguishes the projector $\hat V$ from the intermediate $V$. The geminal is

$$
f(r_{12})=-\frac{e^{-\gamma r_{12}}}{\gamma}
=-\frac1\gamma+r_{12}-\frac{\gamma r_{12}^2}{2}+\dots \tag{2}
$$

It has unit slope at $r_{12}=0$ and the dimension of a length. The two intermediates are

$$
V_{kl,ij}=\langle kl|f\,\hat Q\,r_{12}^{-1}|ij\rangle,\qquad
X_{kl,ij}=\langle kl|f\,\hat Q\,f|ij\rangle . \tag{3}
$$

Thus $V$ is an energy times a length, and $X$ is a length squared.

Their roles follow from the second-order functional of one pair. Apart from spin factors, for a trial function $u$ it is

$$
H[u]=\langle u|\hat F_1+\hat F_2-\varepsilon_i-\varepsilon_j|u\rangle
+2\langle u|r_{12}^{-1}|ij\rangle ,
$$

where $\hat F$ is the Fock operator and $\varepsilon_i$ an orbital energy. Insert the geminal part $u=\sum_{kl}t_{kl}\hat Qf|kl\rangle$. The second term becomes $2\sum_{kl}t_{kl}V_{kl,ij}$. In the first term, the constant $-(\varepsilon_i+\varepsilon_j)$ multiplies $\sum t_{kl}t_{mn}\langle kl|f\hat Q\hat Qf|mn\rangle$. Since $\hat Q^2=\hat Q$, this is $\sum t_{kl}t_{mn}X_{kl,mn}$. So $V$ is the coupling of the geminal function to the electron repulsion, and $X$ is the overlap matrix of the geminal functions. The matrix elements of the Fock operator, including the coupling to conventional double excitations, are separate intermediates and are not treated here.

### From the product form to the resolved form

The strong orthogonality projector can also be written as a product,

$$
\hat Q=(1-\hat O_1)(1-\hat O_2)(1-\hat V_1\hat V_2). \tag{4}
$$

It agrees with equation (1), as the following algebra shows. Multiply out the last factor first:

$$
\hat Q=(1-\hat O_1)(1-\hat O_2)-(1-\hat O_1)(1-\hat O_2)\hat V_1\hat V_2 .
$$

Occupied and virtual orbitals are orthogonal, so $\hat O_1\hat V_1=0$ and $\hat O_2\hat V_2=0$. The factors in front of $\hat V_1\hat V_2$ therefore act as unity, and

$$
\hat Q=1-\hat O_1-\hat O_2+\hat O_1\hat O_2-\hat V_1\hat V_2 . \tag{5}
$$

The operator $\hat O_1$ leaves electron 2 unrestricted. Inserting $1=\hat O_2+\hat V_2+\hat R_2$ for that electron, and the corresponding unity for electron 1 in $\hat O_2$, gives

$$
\begin{aligned}
\hat O_1&=\hat O_1\hat O_2+\hat O_1\hat V_2+\hat O_1\hat R_2,\\
\hat O_2&=\hat O_1\hat O_2+\hat V_1\hat O_2+\hat R_1\hat O_2 .
\end{aligned}
$$

Substitution into equation (5) produces $\hat O_1\hat O_2$ three times, twice with a minus sign and once with a plus sign. One negative copy remains:

$$
\hat Q=1-\hat O_1\hat O_2-\hat O_1\hat V_2-\hat V_1\hat O_2-\hat V_1\hat V_2
-\hat O_1\hat R_2-\hat R_1\hat O_2 .
$$

The four products without $\hat R$ add up to $(\hat O_1+\hat V_1)(\hat O_2+\hat V_2)=\hat P_1\hat P_2$, which is equation (1). No completeness assumption about the orbital basis has entered.

### Matrix elements

Let $K$ stand for $r_{12}^{-1}$ when $V$ is wanted and for $f$ when $X$ is wanted. Let $a'$ label an orthonormal basis of the space outside the orbital basis. The projectors in equation (1) are

$$
\begin{aligned}
\hat P_1\hat P_2&=\sum_{pq}|pq\rangle\langle pq|,\\
\hat O_1\hat R_2&=\sum_{ma'}|ma'\rangle\langle ma'|,\\
\hat R_1\hat O_2&=\sum_{ma'}|a'm\rangle\langle a'm| .
\end{aligned}
$$

Place each of them between $f$ and $K$. The unit operator leaves the product of two multiplicative functions, which is a single function of $r_{12}$. The result is

$$
\begin{aligned}
\langle kl|f\hat QK|ij\rangle={}&\langle kl|fK|ij\rangle
-\sum_{pq}\langle kl|f|pq\rangle\langle pq|K|ij\rangle\\
&-\sum_{ma'}\langle kl|f|ma'\rangle\langle ma'|K|ij\rangle\\
&-\sum_{ma'}\langle kl|f|a'm\rangle\langle a'm|K|ij\rangle . 
\end{aligned}\tag{6}
$$

For the two intermediates, the isolated terms are

$$
\langle kl|\frac{f}{r_{12}}|ij\rangle
=-\frac1\gamma\langle kl|\frac{e^{-\gamma r_{12}}}{r_{12}}|ij\rangle,
\qquad
\langle kl|f^2|ij\rangle
=\frac1{\gamma^2}\langle kl|e^{-2\gamma r_{12}}|ij\rangle . \tag{7}
$$

The minus sign in the first expression comes from the sign of $f$. In the second it is squared away, and squaring the exponential doubles its exponent.

Relabelling the electrons gives $\langle kl|f|a'm\rangle=\langle lk|f|ma'\rangle$, and the same holds for $K$. The second mixed sum is thus the first with $k,l$ interchanged and $i,j$ interchanged. An implementation can evaluate

$$
M_{kl,ij}=\sum_{ma'}\langle kl|f|ma'\rangle\langle ma'|K|ij\rangle
$$

and subtract $M_{kl,ij}+M_{lk,ji}$. The sums need integrals with two occupied indices on one side and either two orbital-basis indices, or one occupied and one complementary index, on the other. Integrals with two complementary indices do not occur in $V$ or $X$.

Two index relations are useful checks. Exchange of the electrons gives $V_{kl,ij}=V_{lk,ji}$ and the same relation for $X$. In addition $X_{kl,ij}=X_{ij,kl}$, because $f$ and $\hat Q$ are Hermitian and the orbitals are real. The matrix $V$ need not have this second symmetry, since different kernels stand on its two sides.

For $k\ne l$ and $i\ne j$, let the upper sign denote a singlet and the lower sign a triplet, with spatial functions $(|ij\rangle\pm|ji\rangle)/\sqrt2$. The corresponding element of $V$ is

$$
\tfrac12\left(V_{kl,ij}\pm V_{kl,ji}\pm V_{lk,ij}+V_{lk,ji}\right)
=V_{kl,ij}\pm V_{kl,ji}, \tag{8}
$$

because the last two terms in the bracket repeat the first two by exchange of the electrons. The same combination applies to $X$.

### The mixed terms as three-electron integrals

The mixed terms originate in operators such as $\hat O_1$, which fix one electron and leave the other free. Written out, one such term is

$$
\begin{aligned}
\langle kl|f\hat O_1K|ij\rangle
&=\sum_m\int d\mathbf r\,l(\mathbf r)j(\mathbf r)
F_{km}(\mathbf r)K_{mi}(\mathbf r),\\
F_{km}(\mathbf r)&=\int d\mathbf r'\,k(\mathbf r')m(\mathbf r')
f(|\mathbf r-\mathbf r'|),\\
K_{mi}(\mathbf r)&=\int d\mathbf r'\,m(\mathbf r')i(\mathbf r')
K(|\mathbf r-\mathbf r'|).
\end{aligned}\tag{9}
$$

The operator $\hat O_1$ supplies a separate integration variable for electron 1 on each side, while electron 2 has the same position $\mathbf r$ on both. There are three integration variables in all, so this is a three-electron integral. Since $\hat O_1=\hat O_1\hat P_2+\hat O_1\hat R_2$, part of it is already contained in the finite orbital-pair sum. The complementary basis factorizes the remainder into products of two-electron integrals.

### A finite complementary basis

In a calculation $\hat R$ is replaced by the projector $\hat C$ on a finite complementary auxiliary basis, or CABS, whose functions are orthogonal to the whole orbital basis. Define

$$
\tilde Q=1-\hat P_1\hat P_2-\hat O_1\hat C_2-\hat C_1\hat O_2 .
$$

The three subtracted operators are mutually orthogonal projectors. For example, $\hat P_1\hat P_2\hat O_1\hat C_2=0$ because $\hat P_2\hat C_2=0$. Their sum is a projector, and so is $\tilde Q$. This fails if the auxiliary functions retain a component in the virtual space: $\hat O_1\hat C_2$ would then remove part of the $OV$ component a second time.

The difference from the exact projector is

$$
\hat D=\tilde Q-\hat Q
=\hat O_1(\hat R-\hat C)_2+(\hat R-\hat C)_1\hat O_2 . \tag{10}
$$

Because $\hat C$ projects into the range of $\hat R$, the operator $\hat R-\hat C$ is a projector, and so is $\hat D$. For any real vector $c_{kl}$,

$$
\sum_{kl,ij}c_{kl}(\tilde X-X)_{kl,ij}c_{ij}
=\Bigl\|\hat D\sum_{kl}c_{kl}f|kl\rangle\Bigr\|^2\ge0 .
$$

The approximate overlap matrix lies above the exact one in this matrix sense. If one complementary space contains another, the same argument with the difference of the two spaces shows that $\tilde X$ can only fall or stay unchanged on enlargement. Its diagonal elements approach the exact values from above.

The error of $V$ is $\langle kl|f\hat Dr_{12}^{-1}|ij\rangle$. It contains two different functions, so its sign is not fixed. The Cauchy–Schwarz inequality still gives

$$
|\tilde V_{kl,ij}-V_{kl,ij}|^2
\le(\tilde X_{kl,kl}-X_{kl,kl})
\langle ij|r_{12}^{-1}\hat Dr_{12}^{-1}|ij\rangle . \tag{11}
$$

The error is therefore bounded by a product of two residual norms: one for the geminal function and one for the Coulomb function.

### Why the unit operator is kept

Suppose the unit operator is also resolved, in the joined basis with projector $\hat P'=\hat P+\hat C$. Then

$$
\begin{aligned}
\hat P'_1\hat P'_2-\hat P_1\hat P_2-\hat O_1\hat C_2-\hat C_1\hat O_2
&=\hat P_1\hat C_2+\hat C_1\hat P_2+\hat C_1\hat C_2\\
&\quad-\hat O_1\hat C_2-\hat C_1\hat O_2\\
&=\hat V_1\hat C_2+\hat C_1\hat V_2+\hat C_1\hat C_2 .
\end{aligned}
$$

This operator represents the surviving pair function as a finite sum of orbital products. The short-range behaviour for which the geminal was introduced is then again expanded in products. Relative to $\tilde Q$, the operator $1-\hat P'_1\hat P'_2$ has been lost, and the corresponding error enters $V$ and $X$ undiminished.

The difference is sharp in an atom. Let $L$ be the largest angular momentum of an occupied orbital. The mixed integral is

$$
\langle ma'|f|kl\rangle=\int a'(\mathbf r)l(\mathbf r)F_{km}(\mathbf r)\,d\mathbf r .
$$

The product $km$ contains angular momenta up to $2L$. Convolution with a function of distance does not change angular momentum, so $F_{km}$ has the same limit. Multiplication by $l$ raises it to $3L$. Complementary functions above $3L$ therefore contribute nothing to the mixed terms. When all occupied orbitals are $s$ functions, $s$ functions suffice.

There is no such limit for the unit operator. The elementary integral (13) of the second half, with $\alpha=\gamma/2$ and $\beta=r_{12}$, gives $e^{-\gamma r_{12}}=(\gamma/\sqrt\pi)\int_0^\infty e^{-\gamma^2t^2/4}\,e^{-r_{12}^2/t^2}\,dt$, a positive superposition of Gaussians in $r_{12}$. For fixed distances $r_1,r_2>0$ from the nucleus and angle $\theta$ between the position vectors, each Gaussian contains a factor $e^{z\cos\theta}$ with $z>0$. Its power series has positive coefficients. The relation

$$
xP_\lambda(x)=\frac{(\lambda+1)P_{\lambda+1}(x)+\lambda P_{\lambda-1}(x)}{2\lambda+1}
$$

then shows by induction that $x^\lambda$ contains $P_\lambda$ with a positive coefficient and that no power of $x$ contains any Legendre polynomial with a negative one. Every $P_\lambda(\cos\theta)$ is therefore present in the geminal. Even for two $s$ electrons, a resolution of the unit operator in orbital pairs needs all angular momenta.

## Second half: kernels, limits and the beryllium atom

The symbols needed from the first half are these. The geminal is $f=-e^{-\gamma r_{12}}/\gamma$. The projectors $\hat O$, $\hat V$ and $\hat P=\hat O+\hat V$ refer to the occupied orbitals, the virtual orbitals and the whole orbital basis. The projector $\hat C$ refers to the finite complementary basis with functions $a'$, orthogonal to the range of $\hat P$. For $K=r_{12}^{-1}$ the following expression is $V_{kl,ij}$, and for $K=f$ it is $X_{kl,ij}$:

$$
A_{kl,ij}-S_{kl,ij}-M_{kl,ij}-M_{lk,ji}, \tag{12}
$$

where

$$
\begin{aligned}
A_{kl,ij}&=\langle kl|fK|ij\rangle,\\
S_{kl,ij}&=\sum_{pq}\langle kl|f|pq\rangle\langle pq|K|ij\rangle,\\
M_{kl,ij}&=\sum_{ma'}\langle kl|f|ma'\rangle\langle ma'|K|ij\rangle .
\end{aligned}
$$

A finite complementary basis approximates $M$ alone. The term $A$ requires the kernels $e^{-\gamma r}/r$ and $e^{-2\gamma r}$, and the sums require $e^{-\gamma r}$ and $1/r$.

### Kernels from attenuated Coulomb integrals

All these kernels can be obtained from a program that evaluates the Coulomb interaction and its error-function attenuated form. The derivation begins with an elementary integral. For $\alpha>0$ and $\beta\ge0$, let

$$
J(\beta)=\int_0^\infty e^{-\alpha^2t^2-\beta^2/t^2}\,dt .
$$

For $\beta>0$, differentiation gives

$$
J'(\beta)=-2\beta\int_0^\infty t^{-2}e^{-\alpha^2t^2-\beta^2/t^2}\,dt .
$$

Substitute $t=\beta/(\alpha z)$. Then $t^{-2}dt$ becomes $(\alpha/\beta)dz$ after the limits are restored to their usual order, and the two terms in the exponent change places. Hence $J'=-2\alpha J$. Since $J(0)=\sqrt\pi/(2\alpha)$,

$$
J(\beta)=\frac{\sqrt\pi}{2\alpha}e^{-2\alpha\beta}. \tag{13}
$$

Now consider

$$
I(r)=\int_0^\infty\frac{\gamma^2s}{2}e^{-\gamma^2s^2/4}
\operatorname{erfc}\!\left(\frac rs\right)ds .
$$

The factor before the complementary error function is the derivative of $-e^{-\gamma^2s^2/4}$. Integrate by parts. The boundary term vanishes at $s=0$ because $\operatorname{erfc}(\infty)=0$, and at infinity because of the Gaussian. With

$$
\frac{d}{ds}\operatorname{erfc}\!\left(\frac rs\right)
=\frac{2r}{\sqrt\pi\,s^2}e^{-r^2/s^2},
$$

and the substitution $t=1/s$, this gives

$$
I(r)=\frac{2r}{\sqrt\pi}\int_0^\infty e^{-r^2t^2-\gamma^2/(4t^2)}\,dt
=e^{-\gamma r},
$$

where equation (13) was used with $\alpha=r$ and $\beta=\gamma/2$. Division by $r$ yields

$$
\frac{e^{-\gamma r}}r=\int_0^\infty\frac{\gamma^2s}{2}
e^{-\gamma^2s^2/4}\,\frac{\operatorname{erfc}(r/s)}r\,ds . \tag{14}
$$

The pure exponential is minus the derivative of the left side with respect to $\gamma$. On the right, the derivative of $\gamma^2$ gives the term $-\gamma s$, and the derivative of the Gaussian gives $+\gamma^3s^3/4$:

$$
e^{-\gamma r}=\int_0^\infty\left(\frac{\gamma^3s^3}{4}-\gamma s\right)
e^{-\gamma^2s^2/4}\,\frac{\operatorname{erfc}(r/s)}r\,ds . \tag{15}
$$

For $f^2$, replace $\gamma$ by $2\gamma$ in equation (15) and divide by $\gamma^2$.

The integrals over orbitals are linear in the kernel, so the same superposition applies to them. For each $s$, take the ordinary Coulomb integrals minus those of $\operatorname{erf}(\omega r)/r$ with $\omega=1/s$. A logarithmic variable $x=\ln s$ covers both tight and diffuse functions, with $ds=s\,dx$.

The lower end of the range can be estimated. The volume integral of the short-range kernel is

$$
\int\frac{\operatorname{erfc}(r/s)}r\,d\mathbf r
=4\pi s^2\int_0^\infty y\operatorname{erfc}(y)\,dy=\pi s^2 .
$$

The last integral is $1/4$: integration by parts turns it into $\pi^{-1/2}\int_0^\infty y^2e^{-y^2}dy$. For smooth orbital products and small $s$, the integrand in equation (15) is thus of order $s\cdot s^2$. Omitting the region below a small $s_0$ costs an amount proportional to $s_0^4$. The same power holds for equation (14).

The working expression (12) for $V$ and $X$ has been derived, and the kernels it needs have been written as superpositions of attenuated Coulomb kernels. What remains is a closed form for checking the integrals, the dependence on $\gamma$, the construction of the complementary basis, and the beryllium example with its errors.
